# Why Series Resistance Lowers the Parallel Capacitance Reading at High Frequency

## 1. What dimensions and symmetry already fix

A capacitor of constant capacitance $C$ is connected through a constant resistance $R_s$ to an impedance meter working at angular frequency $\omega=2\pi f$. The meter reports a parallel capacitance $C_p$. How can $C_p$ depend on $C$, $R_s$ and $\omega$?

The product $R_sC$ is a time, so the three quantities form one independent dimensionless combination,

$$D=\omega R_sC .$$

The ratio $C_p/C$ is dimensionless too. Therefore

$$C_p=C\,F(D).$$

Symmetry restricts $F$. A circuit with real components turns a real voltage into a real current, which requires its admittance to obey $Y(-\omega)=Y(\omega)^*$. The imaginary part of $Y$ is then odd in $\omega$. Since $C_p$ will be defined as that imaginary part divided by $\omega$, it is even in $\omega$, and $F$ is even in $D$. Without the resistor the reading must be $C$, so $F(0)=1$. If $F$ is smooth at $D=0$, its expansion is

$$F(D)=1+aD^2+\dots$$

Unless $a$ happens to vanish, a small series resistance thus produces an error that is quadratic in frequency at lowest order. Neither argument gives the sign or size of $a$; for these the circuit must be solved.

## 2. The simplest case: no resistance

Sinusoidal quantities are written as real parts of complex amplitudes times $e^{+j\omega t}$, with $j^2=-1$. With this sign, a time derivative becomes multiplication by $j\omega$, and a positive imaginary part of $I/V$ means that the current leads the voltage.

The meter measures the complex ratio $Y=I/V$ and interprets it as a conductance and a capacitance in parallel:

$$Y=G_p+j\omega C_p,\qquad C_p=\frac{\operatorname{Im}Y}{\omega},\qquad G_p=\operatorname{Re}Y .$$

This is a definition of two numbers at one frequency. It does not establish that the sample contains two parallel elements.

For an ideal capacitor the charge is $q=CV$, and the current is $I=dq/dt=j\omega CV$. Hence $Y=j\omega C$, $C_p=C$ and $G_p=0$. Here the parallel interpretation is right at every frequency.

## 3. Adding the series resistance

The same current now passes through both elements, so their impedances add:

$$Z=R_s+\frac{1}{j\omega C}=\frac{1+j\omega R_sC}{j\omega C}=\frac{1+jD}{j\omega C}.$$

The admittance is the reciprocal,

$$Y=\frac{j\omega C}{1+jD}.$$

To separate its parts, multiply numerator and denominator by $1-jD$. The denominator becomes $(1+jD)(1-jD)=1+D^2$. In the numerator, $j(1-jD)=j-j^2D=j+D$. Thus

$$Y=\frac{\omega CD+j\omega C}{1+D^2}.$$

Dividing the imaginary part by $\omega$, and inserting $D=\omega R_sC$ in the real part, gives

$$\boxed{C_p=\frac{C}{1+(\omega R_sC)^2}},\qquad G_p=\frac{\omega^2R_sC^2}{1+(\omega R_sC)^2}.$$

So $F(D)=1/(1+D^2)$, which is even and satisfies $F(0)=1$, as required. The unknown coefficient is $a=-1$. For positive $R_s$ and $C$, the denominator exceeds one at every nonzero frequency, so this circuit is read too low at every nonzero frequency. The underestimation relative to the true capacitance is

$$e=\frac{C-C_p}{C}=1-\frac{1}{1+D^2}=\frac{D^2}{1+D^2}.$$

**Low-frequency limit.** For $D\ll1$, $e\approx D^2$. The capacitor's impedance is then much larger than $R_s$, and nearly all the voltage falls across the film.

**High-frequency limit.** For $D\gg1$, the one in the denominator can be dropped:

$$C_p\to\frac{C}{D^2}=\frac{1}{\omega^2R_s^2C},\qquad G_p\to\frac{1}{R_s}.$$

The capacitor has become nearly a short circuit, and the sample looks like the resistor alone. The reading falls as $\omega^{-2}$ although $C$ is constant.

**Energy check.** For voltage amplitude $V_0$, the current amplitude is $|Y|V_0=\omega CV_0/\sqrt{1+D^2}$. The mean power lost in $R_s$ is

$$\tfrac12R_s|Y|^2V_0^2=\tfrac12\frac{\omega^2R_sC^2}{1+D^2}V_0^2=\tfrac12G_pV_0^2 .$$

The reported parallel conductance therefore accounts for heat produced in the series resistor. It is no evidence of leakage through the film.

## 4. Where the missing capacitance went

The meter refers the current to the voltage at its terminals, whereas the film responds to its own voltage $V_f$. The voltage divider gives

$$\frac{V_f}{V}=\frac{1/(j\omega C)}{R_s+1/(j\omega C)}=\frac{1}{1+jD}.$$

The film voltage is smaller than $V$ by the factor $1/\sqrt{1+D^2}$ and lags it by $\varphi=\arctan D$. The current is $I=j\omega CV_f$, so it leads $V_f$ by a quarter period, but leads $V$ by less. The meter counts as capacitive only the component a quarter period ahead of $V$, which brings in a factor $\cos\varphi=1/\sqrt{1+D^2}$. Hence

$$\frac{C_p}{C}=\underbrace{\frac{1}{\sqrt{1+D^2}}}_{\text{smaller film voltage}}\times\underbrace{\frac{1}{\sqrt{1+D^2}}}_{\text{projection}}=\frac{1}{1+D^2}.$$

Reduced voltage and phase lag contribute equal factors.

## 5. Numbers for a hafnia-based capacitor

Take a hafnium-zirconium oxide film with rough typical values: thickness $d=10$ nm and relative permittivity $\varepsilon_r=30$. The electrode is a disc of diameter 100 µm and area $A=7854$ µm², and $R_s=200$ Ω. The parallel-plate formula gives

$$C=\frac{\varepsilon_0\varepsilon_rA}{d}=208.6\ \text{pF},\qquad R_sC=41.7\ \text{ns}.$$

At 1 MHz,

$$D=2\pi(10^6\ \text{s}^{-1})(41.72\times10^{-9}\ \text{s})=0.262,$$

$$C_p=\frac{208.6\ \text{pF}}{1+0.262^2}=195.2\ \text{pF}.$$

The reading is 6.4% below the true value. Someone who converts it to a permittivity by $\varepsilon_{\rm app}=C_pd/(\varepsilon_0A)$ obtains 28.1 instead of 30.

| $f$ | $D$ | $C_p$ (pF) | $\varepsilon_{\rm app}$ |
|---|---:|---:|---:|
| 10 kHz | 0.0026 | 208.6 | 30.0 |
| 100 kHz | 0.026 | 208.5 | 30.0 |
| 1 MHz | 0.262 | 195.2 | 28.1 |
| 10 MHz | 2.62 | 26.5 | 3.8 |

From 100 kHz to 1 MHz the error grows from 0.069% to 6.4%, slightly less than the hundredfold growth of $D^2$, because of the denominator $1+D^2$.

A separate test started from the differential equation $R_sC\,dv/dt+v=V_0\cos\omega t$ for the film voltage $v$. It was integrated in time until the transient had died away, and the current was resolved into its two phase components. At 1 MHz this gave $C_p=195.2$ pF, a film-voltage ratio of 0.967 and a lag of 14.7°. With one more digit kept, the product of the two factors of Section 4 is $0.9673\times\cos14.69^\circ=0.9357$, and $0.9357\times208.62$ pF again gives 195.2 pF.

## 6. A frequency limit and a correction

For a permitted relative underestimation $e$, solve $e=D^2/(1+D^2)$ for $D$:

$$e+eD^2=D^2\quad\Rightarrow\quad D^2=\frac{e}{1-e}.$$

Since $D=f/f_c$ with $f_c=1/(2\pi R_sC)$, the corresponding frequency is

$$f_e=f_c\sqrt{\frac{e}{1-e}} .$$

For $e=1/2$ the root is one, so $f_c$ is the frequency at which half the capacitance is reported: 3.81 MHz here. For $e=0.01$ the root is 0.1005, and $f_e=0.383$ MHz. Solving the circuit numerically for these two errors gave the same frequencies. At fixed $R_s$, permittivity and thickness, $f_e$ is inversely proportional to the electrode area.

The error can also be removed at a single frequency. The meter's dissipation factor is

$$D_m=\frac{G_p}{\omega C_p}=\frac{\omega^2R_sC^2}{\omega C}=\omega R_sC=D,$$

where the common denominator $1+D^2$ has cancelled. Therefore

$$C=C_p(1+D_m^2),\qquad R_s=\frac{D_m}{\omega C}=\frac{D_m}{\omega C_p(1+D_m^2)} .$$

These formulas convert the parallel description into the series one. Applied to the time-integrated 1 MHz data, they return 208.6 pF and 200.0 Ω. As $D_m\to0$, the correction to $C_p$ disappears. At $D_m\gg1$ errors in the measured phase matter more. With $\tan\delta=D_m$, the reading is $C_p=|Y|\cos\delta/\omega$ and the corrected value is $C=|Y|/(\omega\cos\delta)$, so a small phase error $\Delta\delta$ changes each by a relative amount of size $D_m\Delta\delta$: about 1% per milliradian at $D_m=10$.

## 7. Varying the capacitor instead of the frequency

Now keep $\omega$ and $R_s$ fixed and let $C$ change. By the quotient rule,

$$\frac{dC_p}{dC}=\frac{(1+D^2)-C(2\omega^2R_s^2C)}{(1+D^2)^2}=\frac{1-D^2}{(1+D^2)^2}.$$

The derivative is positive for $D<1$ and negative for $D>1$. The reading therefore has a maximum at $D=1$:

$$C=\frac1{\omega R_s},\qquad C_{p,\max}=\frac{1}{2\omega R_s}.$$

At 1 MHz and 200 Ω these are 795.8 pF and 397.9 pF. No ideal capacitor behind this resistance can give a larger reading at this frequency. Below the maximum, two different capacitances give the same $C_p$, one on each side of $D=1$; the dissipation factor tells them apart.

Multiplying the derivative by $C/C_p=1+D^2$ gives the relative sensitivity

$$s=\frac{d\ln C_p}{d\ln C}=\frac{1-D^2}{1+D^2}.$$

Three discs on the same film, at 1 MHz and with $R_s$ held at 200 Ω, show the consequences:

| Diameter | $C$ (pF) | $D$ | $C_p$ (pF) | $\varepsilon_{\rm app}$ | $s$ |
|---|---:|---:|---:|---:|---:|
| 100 µm | 209 | 0.26 | 195 | 28.1 | 0.87 |
| 200 µm | 834 | 1.05 | 397 | 14.3 | −0.05 |
| 400 µm | 3338 | 4.19 | 180 | 1.6 | −0.89 |

The largest disc has sixteen times the capacitance of the smallest, yet gives a smaller reading. The apparent permittivity varies with area although the film is the same.

The sensitivity matters for ferroelectrics, whose small-signal capacitance changes with a slowly swept bias. If $C$ rises by a small 1% at some bias, the reading of the 100 µm disc rises by 0.87%. That of the 200 µm disc hardly changes, and that of the 400 µm disc falls by 0.89%. In this model, series resistance compresses the structure of a capacitance-voltage loop if $D$ stays below one throughout the sweep, and turns it upside down if $D$ stays above one. If the changing $C$ carries $D$ through one, the reading passes through its maximum on the way, and the loop can show extrema that the capacitance itself does not have. As $D\to0$, $s\to1$ and the loop is reproduced faithfully. These statements vary $C$ alone. If the film's loss also changes with bias, it moves the reading too (Section 8), most strongly near $D=1$: for the 200 µm disc, a rise of the loss tangent from 0.01 to 0.02 lowers the reading by 1.0%.

## 8. First generalization: a film with loss

Let the film itself have a loss tangent $t$, so that its admittance is $Y_f=j\omega C(1-jt)=\omega Ct+j\omega C$. With the resistor in series,

$$Y=\frac{Y_f}{1+R_sY_f}=\frac{j\omega C(1-jt)}{1+Dt+jD}.$$

Multiply above and below by $1+Dt-jD$. The real part of $(1-jt)(1+Dt-jD)$ is $1+Dt-Dt=1$, and this is the part that the prefactor $j$ makes imaginary. Hence

$$C_p=\frac{C}{(1+Dt)^2+D^2}.$$

For $t=0$ the ideal result returns; for $R_s=0$, $C_p=C$ whatever the loss. To first order in $t$, loss changes the ideal reading by the relative amount $-2Dt/(1+D^2)$, whose magnitude is largest at $D=1$, where it equals $t$. For $t=0.01$ at 1 MHz, the full circuit gives changes of −0.49%, −0.99% and −0.46% for the three discs.

What does the correction of Section 6 now return? It finds the series form of the total impedance. For the film,

$$\frac1{Y_f}=\frac{1+jt}{j\omega C(1+t^2)}=\frac{1}{j\omega C(1+t^2)}+\frac{t}{\omega C(1+t^2)} .$$

The inferred capacitance is $C(1+t^2)$, too large by one part in $10^4$ for $t=0.01$. The inferred resistance contains the second term as well: for the 100 µm disc it is 207.6 Ω instead of 200 Ω. The relative errors are about $t^2$ for the capacitance and $t/D$ for the resistance. As long as $D$ is well below $1/t$, the capacitance correction thus tolerates small film loss better than the resistance estimate does.

## 9. Second generalization: inductance can reverse the error

Leads also have an inductance $L$, which adds $j\omega L$ to the impedance. With $x=\omega^2LC$,

$$Z=R_s+j\omega L+\frac1{j\omega C}=R_s+\frac{1-x}{j\omega C},$$

because $j\omega L\cdot j\omega C=-x$. For $x<1$ this is the old circuit with $C$ replaced by $C/(1-x)$, so

$$C_p=\frac{C/(1-x)}{1+D^2/(1-x)^2}=\frac{C(1-x)}{(1-x)^2+D^2}.$$

The reading exceeds $C$ when $1-x>(1-x)^2+D^2$, that is, when $x(1-x)>D^2$. Dividing by $\omega^2C$ gives $L(1-x)>R_s^2C$. At low frequency $x\to0$, and the condition becomes

$$L>R_s^2C .$$

Underestimation is therefore a property of the resistive circuit, not of every real connection. For the 100 µm disc with 200 Ω, the critical inductance is 8.3 µH. An assumed 0.5 µH is well below it and raises the 1 MHz reading by 0.36% relative to the ideal resistive circuit, leaving it below $C$. With 20 Ω the critical value is 0.083 µH; the same 0.5 µH now makes the meter read 0.34% above the true capacitance. The condition and these numbers are for a lossless film. With a constant loss tangent, the term $-2Dt$ of Section 8 is linear in frequency and wins at low frequency: for $t=0.01$ the 20 Ω circuit reads 0.29% high at 1 MHz but slightly low at 100 kHz.

For the 400 µm disc at 200 Ω, the same inductance lowers the reading by 5.9%. The sign follows from Section 7: inductance raises the effective series capacitance, and for $D>1$ a larger series capacitance gives a smaller $C_p$. The correction of Section 6 does not remove inductance: it returns $C/(1-x)$, which for 0.5 µH at 1 MHz is 0.4% too high for the 100 µm disc and about 7% too high for the 400 µm disc.

## 10. Third generalization: resistance spread under the film

Part of $R_s$ may lie in a thin electrode beneath the disc. Let its sheet resistance be $R_\square$, let it be contacted around the edge at radius $a$, and treat the top electrode as an equipotential. At low frequency the current density through the film is uniform, so the current crossing radius $r$ in the sheet is $Ir^2/a^2$. A ring of width $dr$ has resistance $R_\square\,dr/(2\pi r)$. Equating the heat to that of one equivalent resistor gives

$$R_{\rm under}=\int_0^a\left(\frac{r^2}{a^2}\right)^2\frac{R_\square}{2\pi r}\,dr=\frac{R_\square}{2\pi a^4}\cdot\frac{a^4}{4}=\frac{R_\square}{8\pi}.$$

It does not depend on the radius. For $R_\square=200$ Ω per square it is 7.96 Ω; a test that divided the 100 µm disc into 2000 rings gave the same value at 10 kHz.

At higher frequency the current density is no longer uniform. With the total low-frequency resistance held at 200 Ω, spreading this part out changes the 1 MHz reading by less than 0.01% for the two smaller discs and by 0.86% for the largest. A single lumped resistor is adequate here for the first two, where the distributed part is only 4% of $R_s$. If the whole 200 Ω lay under the disc, the changes for these two would be about −1.8% and +9%.

## 11. Setting the model beside a real film

The thickness and permittivity are in the usual range for ferroelectric hafnium-zirconium oxide capacitors. The 200 Ω depends on electrode thickness and contact layout and can be much smaller with thick metal. With 20 Ω, $D$ at 1 MHz would be 0.026 and the error of the 100 µm disc 0.07%. In real layouts $R_s$ may also change with disc size, which the comparison in Section 7 excludes.

A test amplitude of 50 mV across 10 nm is 0.05 MV/cm, small beside a rough coercive field of 1 MV/cm. This supports the small-signal description near zero bias, without proving the film linear. During a bias sweep, the response close to switching can be strongly nonlinear, and even this small amplitude may then matter. An assumed leakage conductance of $10^{-6}$ S/cm² changes the 1 MHz reading by only about 3 parts in $10^8$.

The assumption most in need of care is that $C$ does not depend on frequency. Suppose that the film has the same loss tangent $t$ throughout the measured range, described by a complex capacitance proportional to $(j\omega)^{-n}$. Since $j^{-n}=e^{-jn\pi/2}$, the loss tangent is $t=\tan(n\pi/2)$, while the real part falls as $\omega^{-n}$. For $t=0.01$, $n=0.00637$, and from 10 kHz to 1 MHz the film's own capacitance falls by

$$1-100^{-0.00637}=2.9\% .$$

The series resistance alone, with a lossless film, produces a fall of 6.4% over the same range. The two are comparable, so attributing the whole roll-off to $R_s$ would be wrong for such a film.

Their frequency dependences differ. Between 10 and 100 kHz this dispersion lowers $C$ by $1-10^{-0.00637}=1.5\%$, whereas the series resistance lowers the reading by 0.07% for a lossless film, and by a little over 0.1% once the term $2Dt$ of Section 8 is included. A roughly equal fall in each decade cannot come from a single constant series resistance while $D\ll1$. Dispersion in the film is one possible cause; local access resistances spread over several powers of ten across the electrode area are another. For $D\ll1$ series resistance lowers the reading by about $D^2+2Dt$. This grows about a hundredfold per decade only where $D$ is well above $2t$, and about tenfold where $D$ is well below it; for $t=0.01$ it grows about 20-fold from 10 to 100 kHz and about 55-fold from 100 kHz to 1 MHz. A hundredfold growth per decade does not prove that cause either: a film with a single relaxation well above the measured range gives the same growth. For the constant-loss film in series with $R_s$, the correction $C_p(1+D_m^2)$ removes the effect of $R_s$ and leaves the film's own dispersion, apart from the constant factor $1+t^2$ of Section 8. The numerical output below lists most of the values used here; the others follow from the formulas given.

## Numbers as computed

```
INPUTS (rough typical values)
thickness = 10 nm, eps_r = 30
disc diameter = 100 um, R_s = 200 ohm
disc area = 7854 um2
true capacitance C = 208.62 pF
time constant R_s C = 41.72 ns
half-reading frequency f_c = 3.814 MHz
1 percent error frequency = 0.383 MHz
READINGS OF THE 100 um DISC
f(kHz)  D  C_p(pF)  G_p(mS)  error(%)  apparent eps_r
10  0.00262  208.62  0.000034  -0.0007  30.00
100  0.02622  208.48  0.003434  -0.0687  29.98
1000  0.26216  195.21  0.321545  -6.4309  28.07
10000  2.62162  26.50  4.364909  -87.2982  3.81
AT 1 MHz, FROM TIME INTEGRATION
C_p = 195.21 pF, D = 0.2622
film voltage / applied voltage = 0.9673
film voltage lag = 14.69 degrees
recovered C = 208.62 pF, R_s = 200.00 ohm
LARGEST READING AT 1 MHz AND 200 ohm
C_p max = 397.9 pF at C = 795.8 pF
THREE DISCS AT 1 MHz, SAME R_s
diam(um)  C(pF)  D  C_p(pF)  apparent eps_r  dlnC_p/dlnC
100  208.6  0.2622  195.2  28.07  0.871
200  834.5  1.0486  397.4  14.29  -0.047
400  3338.0  4.1946  179.5  1.61  -0.892
NEGLECTED EFFECTS: CHANGE OF C_p AT 1 MHz (%)
inputs: tan delta = 0.01, L = 0.5 uH, sheet = 200 ohm/sq
diam(um)  film loss  inductance  distributed sheet
100  -0.489  0.360  -0.0032
200  -0.994  -0.093  0.0039
400  -0.459  -5.944  0.8562
FURTHER CHECKS FOR THE 100 um DISC
lossy film: inferred C / true C - 1 = 1.00e-04
lossy film: inferred R_s = 207.63 ohm
critical inductance R_s^2 C = 8.34 uH
R_s = 20 ohm, L = 0.5 uH, 1 MHz: error = +0.344 %
critical inductance at 20 ohm = 0.0834 uH
dispersion exponent n = 0.00637
film dispersion, 10 kHz to 1 MHz = -2.89 %
series-R drop, 10 kHz to 1 MHz = -6.43 %
sheet resistance below disc = 7.96 ohm
leakage input = 1e-06 S/cm2
leakage: relative change of C_p at 1 MHz = -2.9e-08
test amplitude = 50 mV, field = 0.050 MV/cm
rough coercive field = 1.0 MV/cm
```
